**Specific grain-boundary resistivity in the Mayadas-Shatzkes model**

For flat boundaries normal to the current and weak boundary scattering, the resistivity is \(\rho=\rho_0+\gamma/D\) with \(\gamma=\tfrac32\rho_0\lambda R/(1-R)\). Here \(\rho_0\) is the bulk resistivity, \(\lambda\) the bulk mean free path, \(D\) the mean boundary spacing and \(R\) the model's reflection parameter; \(a=(\lambda/D)R/(1-R)\) measures the scattering strength. The program solves the coupled kinetic equations for the velocity signs at each angle, integrates the current, and asserts agreement with the closed resistivity formula, the initial slope \(\gamma\) and the second-order coefficient \(-3/4\) within stated tolerances. It also asserts, at sampled values of \(a\), that the boundary term divided by \(\rho_0a\) falls from near 3/2 towards 4/3, and, in one case, that mirror reflection at side planes leaves the current unchanged. Numerical wave matching for a delta-function barrier is used to assert the relation \(R/(1-R)=2R_n/(1-R_n)\), where \(R_n\) is the normal-incidence reflection probability, and, within the same position-averaged kinetic equations, the reduced slope for full angular reflection. For \(\rho_0=20\ \mathrm{n\Omega\,m}\), \(\lambda=40\) nm and \(R=0.20\), the output gives \(\gamma=3.0\times10^{-16}\ \Omega\,\mathrm{m}^2\). The density law overestimates the boundary term by 1.0 percent at \(D=400\) nm and by 8.9 percent at \(D=10\) nm.

## Verification by program

```python
"""
Result under test: for flat grain boundaries normal to the current, the
Mayadas-Shatzkes (MS) resistivity at weak boundary scattering becomes
    rho = rho0 + gamma / D,   gamma = 1.5 * rho0 * lambda * R / (1 - R).

rho0   : bulk resistivity            lambda : bulk mean free path
D      : mean boundary spacing       R      : MS reflection parameter
alpha  : (lambda / D) * R / (1 - R)
mu     : |v_x| / v_F, with x the current direction
b2     : (m S / (hbar^2 k_F))^2 for a delta-function plane of strength S
Rates in the kinetic equations are in units of the bulk rate 1/tau.
"""
import numpy as np
from scipy.integrate import quad

nodes, weights = np.polynomial.legendre.leggauss(200)
mu_grid = 0.5 * (nodes + 1.0)
mu_weights = 0.5 * weights


def ms_conductivity_ratio(alpha):
    """Closed MS form of rho0 / rho."""
    return (1 - 1.5 * alpha + 3 * alpha**2
            - 3 * alpha**3 * np.log1p(1 / alpha))


def matched_reflection(b2, mu):
    """Reflection probability of a delta plane from wave matching.

    Unknowns are the reflected and transmitted amplitudes; lengths are
    in units of 1/k_F, so the normal wave number is mu.
    """
    strength = np.sqrt(b2)
    matrix = np.array([[1.0, -1.0],
                       [1j * mu, 1j * mu - 2 * strength]])
    amplitudes = np.linalg.solve(matrix, np.array([-1.0, 1j * mu]))
    return abs(amplitudes[0])**2


def born_reflection(b2, mu):
    """Weak-barrier reflection probability used by the MS model."""
    return b2 / mu**2


def kinetic_conductivity_ratio(path_over_spacing, b2, reflection,
                               side_rate=0.0):
    """Solve for the four sign states (v_x, v_y) and sum the current."""
    signs = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
    sign_x = np.array([s[0] for s in signs], dtype=float)
    total = 0.0
    for mu, weight in zip(mu_grid, mu_weights):
        flip_rate = path_over_spacing * mu * reflection(b2, mu)
        matrix = np.eye(4)
        for i, (sx, sy) in enumerate(signs):
            for target, rate in (((-sx, sy), flip_rate),
                                 ((sx, -sy), side_rate)):
                j = signs.index(target)
                matrix[i, i] += rate
                matrix[i, j] -= rate
        response = np.linalg.solve(matrix, mu * sign_x)
        total += 3 * weight * np.mean(mu * sign_x * response)
    return total


# Model parameters in SI units
rho0 = 20e-9
mean_free_path = 40e-9
R = 0.20
odds = R / (1 - R)
gamma = 1.5 * rho0 * mean_free_path * odds
b2 = odds / 2
normal_reflection = matched_reflection(b2, 1.0)

# Wave matching: normal-incidence odds, angular law and Born limit
assert np.isclose(normal_reflection / (1 - normal_reflection), b2,
                  rtol=1e-10)
assert np.isclose(odds, 2 * normal_reflection / (1 - normal_reflection),
                  rtol=1e-10)
for mu in (0.2, 0.5, 0.9):
    assert np.isclose(matched_reflection(b2, mu), b2 / (b2 + mu**2),
                      rtol=1e-10)
    assert np.isclose(matched_reflection(1e-6, mu),
                      born_reflection(1e-6, mu), rtol=1e-4)

# Kinetic solution against the closed form, alpha = 2 (lambda/D) b2
for alpha in (0.01, 0.1, 1.0, 10.0):
    kinetic = kinetic_conductivity_ratio(alpha / (2 * b2), b2,
                                         born_reflection)
    assert np.isclose(kinetic, ms_conductivity_ratio(alpha), rtol=1e-8)

# Mirror reflection in planes parallel to the current has no effect
without_sides = kinetic_conductivity_ratio(1.0, b2, born_reflection)
with_sides = kinetic_conductivity_ratio(1.0, b2, born_reflection, 0.7)
assert np.isclose(without_sides, with_sides, rtol=1e-10)

# Initial slope of resistivity against boundary density
wide_spacing = 1e4 * mean_free_path
wide_ratio = kinetic_conductivity_ratio(1e-4, b2, born_reflection)
kinetic_slope = rho0 * (1 / wide_ratio - 1) * wide_spacing
assert np.isclose(kinetic_slope, gamma, rtol=1e-4)

# Second-order coefficient; the remainder is of order alpha*ln(1/alpha)
small = 1e-4
small_ratio = kinetic_conductivity_ratio(small / (2 * b2), b2,
                                         born_reflection)
second_order = (1 / small_ratio - 1 - 1.5 * small) / small**2
assert abs(second_order + 0.75) < 0.003

# Boundary term per alpha: mean-value identity, monotony and bounds
slopes = []
for alpha in (0.01, 0.1, 1.0, 10.0, 100.0, 1000.0):
    kinetic = kinetic_conductivity_ratio(alpha / (2 * b2), b2,
                                         born_reflection)
    slope = (1 / kinetic - 1) / alpha
    norm = quad(lambda m: m**2 / (m + alpha), 0, 1)[0]
    first = quad(lambda m: m**3 / (m + alpha), 0, 1)[0]
    assert np.isclose(slope, norm / first, rtol=1e-7)
    slopes.append(slope)
assert np.all(np.diff(slopes) < 0)
assert 4 / 3 < slopes[-1] and slopes[0] < 1.5
assert abs(slopes[-1] - 4 / 3) < 1e-3
assert abs(slopes[0] - 1.5) < 0.01

# Full delta-plane reflection lowers the initial slope
full_ratio = kinetic_conductivity_ratio(1e-4, b2, matched_reflection)
full_slope = rho0 * (1 / full_ratio - 1) * wide_spacing
slope_factor = full_slope / gamma
assert np.isclose(slope_factor, 1 - b2 * np.log1p(1 / b2), rtol=1e-4)

print(f"bulk resistivity rho0 = {rho0 * 1e9:.1f} nohm m")
print(f"bulk mean free path lambda = {mean_free_path * 1e9:.1f} nm")
print(f"MS reflection parameter R = {R:.2f} (no unit)")
print(f"R/(1-R) = {odds:.4f} (no unit)")
print(f"specific boundary resistivity gamma = {gamma:.3e} ohm m^2")
print(f"gamma converted = {gamma * 1e4:.3e} ohm cm^2")
print(f"slope from kinetic solution = {kinetic_slope:.4e} ohm m^2")
print(f"second-order coefficient, numerical = {second_order:.3f} (no unit)")
print("MS resistivity and density law:")
for spacing in (400e-9, 100e-9, 40e-9, 10e-9):
    alpha = mean_free_path / spacing * odds
    rho_ms = rho0 / ms_conductivity_ratio(alpha)
    rho_law = rho0 + gamma / spacing
    excess = 100 * ((rho_law - rho0) / (rho_ms - rho0) - 1)
    print(f"D = {spacing * 1e9:.0f} nm: alpha = {alpha:.3f} (no unit)")
    print(f"  MS rho = {rho_ms * 1e9:.3f} nohm m")
    print(f"  law rho = {rho_law * 1e9:.3f} nohm m")
    print(f"  boundary term too large by {excess:.2f} percent")
print(f"boundary term / (rho0 alpha) at alpha=0.01: {slopes[0]:.4f}")
print(f"boundary term / (rho0 alpha) at alpha=1000: {slopes[-1]:.4f}")
print(f"delta-plane b^2 for this R = {b2:.4f} (no unit)")
print(f"normal-incidence reflection Rn = {normal_reflection:.4f} (no unit)")
print(f"full-reflection slope / gamma = {slope_factor:.4f} (no unit)")
print(f"full-reflection slope = {full_slope:.3e} ohm m^2")
print("every check passed")
```

Output:

```
bulk resistivity rho0 = 20.0 nohm m
bulk mean free path lambda = 40.0 nm
MS reflection parameter R = 0.20 (no unit)
R/(1-R) = 0.2500 (no unit)
specific boundary resistivity gamma = 3.000e-16 ohm m^2
gamma converted = 3.000e-12 ohm cm^2
slope from kinetic solution = 3.0000e-16 ohm m^2
second-order coefficient, numerical = -0.748 (no unit)
MS resistivity and density law:
D = 400 nm: alpha = 0.025 (no unit)
  MS rho = 20.743 nohm m
  law rho = 20.750 nohm m
  boundary term too large by 1.00 percent
D = 100 nm: alpha = 0.100 (no unit)
  MS rho = 22.915 nohm m
  law rho = 23.000 nohm m
  boundary term too large by 2.93 percent
D = 40 nm: alpha = 0.250 (no unit)
  MS rho = 27.135 nohm m
  law rho = 27.500 nohm m
  boundary term too large by 5.12 percent
D = 10 nm: alpha = 1.000 (no unit)
  MS rho = 47.556 nohm m
  law rho = 50.000 nohm m
  boundary term too large by 8.87 percent
boundary term / (rho0 alpha) at alpha=0.01: 1.4934
boundary term / (rho0 alpha) at alpha=1000: 1.3334
delta-plane b^2 for this R = 0.1250 (no unit)
normal-incidence reflection Rn = 0.1111 (no unit)
full-reflection slope / gamma = 0.7253 (no unit)
full-reflection slope = 2.176e-16 ohm m^2
every check passed
```
